# Vacancy-depletion resistivity at a positively charged grain boundary in an acceptor-doped oxide: a program that tests the result

```python
"""
Result under test: the mean vacancy resistivity of a Mott-Schottky depletion
layer, relative to bulk, is integral_0^1 exp(u s^2) ds -> exp(u)/(2u), u >> 1.
u    = z e phi0/(kT), barrier energy of a vacancy of charge +z e over kT
phi0 = potential of the positive grain-boundary core relative to bulk
s    = 1 - x/width, x = distance from the core; psi = z e phi(x)/(kT)
Acceptors (charge -e, density N_A) are fixed; bulk vacancies have z c_b = N_A.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.linalg import solve_banded
from scipy.optimize import brentq, minimize_scalar
from scipy.special import dawsn

e, kB, eps0 = const.e, const.k, const.epsilon_0


def layer_average(b):
    """Mean of exp(b s^2) over the layer, by quadrature."""
    return quad(lambda s: np.exp(b * s * s), 0, 1, epsabs=0, epsrel=1e-11,
                limit=200)[0]


def leading(u):
    return np.exp(u) / (2 * u)


def hopping_ratio(u, n):
    """Layer/bulk resistance of n hops, from a steady master equation."""
    s = 1 - np.arange(n + 1) / n

    def flux(v):
        p = u * s**2 + v * s          # small voltage v, in units of kT/(z e)
        forward = np.exp((p[:-1] - p[1:]) / 2)
        back = 1 / forward
        c_core, c_bulk = np.exp(-u), 1.0
        bands = np.zeros((3, n - 1))
        bands[0, 1:] = back[1:-1]
        bands[1] = -(back[:-1] + forward[1:])
        bands[2, :-1] = forward[1:-1]
        rhs = np.zeros(n - 1)
        rhs[0] -= forward[0] * c_core
        rhs[-1] -= back[-1] * c_bulk
        c = solve_banded((1, 1), bands, rhs)
        return forward[0] * c_core - back[0] * c[0]

    v = 0.01
    return v / (n * (flux(v) - flux(-v)) / 2)


def mobile_charge_layer(u):
    """Integrate psi'' = 1 - exp(-psi) from the bulk tail up to psi = u.
    Length unit L = sqrt(eps kT/(z^2 e^2 c_b)).
    Returns slope at the core and the excess resistance integral."""
    def rhs(y, q):
        return [q[1], -np.expm1(-q[0]), np.expm1(q[0])]

    def at_core(y, q):
        return q[0] - u
    at_core.terminal = True
    sol = solve_ivp(rhs, (0, 60), [1e-5, 1e-5, 1e-5], method="DOP853",
                    rtol=1e-10, atol=1e-12, events=at_core)
    return sol.y_events[0][0][1], sol.y_events[0][0][2]


# ---- general tests of the integral and its limit
for u in (0.5, 3.0, 10.0, 25.0):
    exact = layer_average(u)
    assert abs(exact / (np.exp(u) * dawsn(np.sqrt(u)) / np.sqrt(u)) - 1) < 1e-8
    assert exact > np.expm1(u) / (2 * u)
u = 40.0
series = 1 + 1 / (2 * u) + 3 / (4 * u**2)
assert abs(layer_average(u) / leading(u) - series) < 3 / u**3
assert abs(hopping_ratio(8.0, 400) / layer_average(8.0) - 1) < 1e-3


def shortfall(u):
    return layer_average(u) / leading(u)


u_cross = brentq(lambda u: shortfall(u) - 1, 0.3, 2)
worst = minimize_scalar(lambda u: -shortfall(u), bounds=(1, 6),
                        method="bounded")

# ---- tests with the vacancy charge kept in Poisson's equation
for u in (6.0, 15.0, 40.0):
    slope, excess = mobile_charge_layer(u)
    assert abs(slope**2 / (2 * (u - 1 + np.exp(-u))) - 1) < 1e-6
    by_first_integral = quad(
        lambda p: np.expm1(p) / np.sqrt(2 * (p + np.expm1(-p))),
        1e-5, u, epsabs=0, epsrel=1e-9, limit=300)[0]
    assert abs(excess / by_first_integral - 1) < 1e-4
full_series = 1 + 1 / u + 15 / (8 * u**2)
assert abs(excess / np.sqrt(2 * u) / leading(u) - full_series) < 8 / u**3

# ---- worked example: rough values typical of acceptor-doped SrTiO3
z, T, phi0, eps_r = 2, 500.0, 0.40, 150.0
N_A, lattice = 2e25, 0.39e-9                 # m^-3, m
beta = 8e9                                   # V m^5/C^3, rough
eps, kT = eps_r * eps0, kB * T
c_b = N_A / z
u = z * e * phi0 / kT
width = np.sqrt(2 * eps * phi0 / (e * N_A))
core_charge = 2 * e * N_A * width
field = 2 * phi0 / width

# Poisson's equation by finite differences, driven by half the core charge
n = 200
h = width / n
A = (np.diag(-2 * np.ones(n)) + np.diag(np.ones(n - 1), 1)
     + np.diag(np.ones(n - 1), -1))
A[0, 1] = 2
b = np.full(n, h * h * e * N_A / eps)
b[0] -= 2 * h * core_charge / (2 * eps)
phi_numeric = np.linalg.solve(A, b)
phi_parabola = phi0 * (1 - np.arange(n) / n)**2
assert np.max(abs(phi_numeric - phi_parabola)) < 1e-8 * phi0

ratio = layer_average(u)
slope, excess = mobile_charge_layer(u)
ratio_full = 1 + excess / np.sqrt(2 * u)
zone = width / (2 * u)


def share_within(multiple):
    start = 1 - multiple / (2 * u)
    return quad(lambda s: np.exp(u * s * s), start, 1)[0] / ratio


# activation energy from a temperature difference at fixed barrier and width
W = z * phi0                                 # eV
T1, T2 = T - 1, T + 1
dlog = (np.log(layer_average(u * T / T1)) - np.log(layer_average(u * T / T2)))
E_act = dlog / (1 / (kB * T1) - 1 / (kB * T2)) / e
assert abs(E_act - (W - kT / e)) < W / u**2

# parallel holes (charge +e) and electrons (charge -e)
hole_ratio = layer_average(u / 2)
electron_ratio = layer_average(-u / 2)
hole_fraction = 0.01


def ratio_with_holes(f):
    return (1 + f) / (1 / ratio + f / hole_ratio)


# discrete hops of about half a lattice constant along the boundary normal
n_hops = int(round(width / (lattice / 2)))
hop = width / n_hops
discrete = hopping_ratio(u, n_hops) / ratio
k_half = hop / zone / 2
assert abs(discrete - k_half / np.sinh(k_half)) < 0.01

# random acceptor positions: unscreened charges between one lattice constant
# and one depletion width from a point of the core plane
coupling = z * e * e / (4 * np.pi * eps * kT)
rms = coupling * np.sqrt(4 * np.pi * N_A * (width - lattice))
rng = np.random.default_rng(7)
samples = 4000
mean_count = N_A * 4 * np.pi / 3 * (width**3 - lattice**3)
counts = rng.poisson(mean_count, samples)
owner = np.repeat(np.arange(samples), counts)
r = (lattice**3 + rng.random(counts.sum())
     * (width**3 - lattice**3))**(1 / 3)
energy = -np.bincount(owner, weights=coupling / r, minlength=samples)
energy -= energy.mean()
assert abs(energy.std() / rms - 1) < 0.08
gain = np.exp(rms**2 / 2)
assert abs(np.mean(np.exp(-energy)) / gain - 1) < 0.15

# field-dependent permittivity: E = D/eps + beta D^3, same barrier phi0


def phi_nonlinear(y):
    D = e * N_A * y
    return D * y / (2 * eps) + beta * D**3 * y / 4


# the unknown is the dimensionless width ratio, so that the solver's absolute
# tolerance is small compared with the root
width_factor = brentq(lambda f: phi_nonlinear(f * width) / phi0 - 1, 0.3, 1.0)
width_nl = width_factor * width
phi_check = quad(lambda q: e * N_A * q / eps + beta * (e * N_A * q)**3,
                 0, width_nl)[0]
assert abs(phi_check / phi0 - 1) < 1e-8
mean_nl = quad(lambda q: np.exp(z * e * phi_nonlinear(q * width_nl) / kT),
               0, 1, epsabs=0, epsrel=1e-9)[0]
resistance_nl = mean_nl * width_nl / (ratio * width)

u300 = u * T / 300

# ---- output
print("GENERAL RESULTS")
for v in (2.0, 5.0, 10.0, 20.0, 40.0):
    full = 1 + mobile_charge_layer(v)[1] / np.sqrt(2 * v)
    print(f"u={v:4.0f}: integral {layer_average(v):.5e}, "
          f"exp(u)/2u {leading(v):.5e}, "
          f"integral/leading {shortfall(v):.4f}, "
          f"mobile-charge/leading {full / leading(v):.4f}")
print(f"leading form equals integral at u = {u_cross:.4f}")
print(f"largest integral/leading above that: {-worst.fun:.4f} "
      f"at u = {worst.x:.3f}")
print("EXAMPLE INPUTS (rough, SrTiO3-like)")
print(f"vacancy charge number {z}, temperature {T:.0f} K")
print(f"core potential {phi0:.2f} V, relative permittivity {eps_r:.0f}")
print(f"acceptor density {N_A * 1e-6:.2e} cm^-3")
print(f"lattice constant {lattice * 1e9:.2f} nm")
print(f"nonlinear dielectric coefficient {beta:.1e} V m^5/C^3")
print("EXAMPLE RESULTS")
print(f"kT {kT / e:.5f} eV, vacancy barrier {W:.3f} eV, u {u:.4f}")
print(f"depletion width, one side {width * 1e9:.3f} nm")
print(f"screening length L {width / np.sqrt(2 * u) * 1e9:.3f} nm")
print(f"field at core {field * 1e-8:.4f} MV/cm")
print(f"core charge {core_charge * 100:.3f} uC/cm2")
print(f"bulk vacancy density {c_b * 1e-6:.3e} cm^-3")
print(f"vacancy density at core edge {c_b * np.exp(-u) * 1e-6:.3e} cm^-3")
print(f"resistivity ratio, exp(u)/2u {leading(u):.4e}")
print(f"resistivity ratio, depletion integral {ratio:.4e}")
print(f"resistance ratio, mobile charge kept {ratio_full:.4e}")
print(f"equivalent bulk thickness, both sides {2 * width * ratio * 100:.3f} cm")
print(f"resistive zone width/(2u) {zone * 1e9:.4f} nm")
print(f"resistance share within 1 zone {share_within(1):.4f}, "
      f"within 3 zones {share_within(3):.4f}")
print(f"activation energy of ratio {E_act:.4f} eV; "
      f"barrier minus kT {W - kT / e:.4f} eV")
print("NEGLECTED EFFECTS")
print(f"hole resistivity ratio of layer {hole_ratio:.4e}")
print(f"hole/vacancy bulk conductivity for equal layer currents "
      f"{hole_ratio / ratio:.3e}")
print(f"total ratio if hole/vacancy bulk conductivity is {hole_fraction:.2f}: "
      f"{ratio_with_holes(hole_fraction):.4e}")
print(f"electron resistivity ratio of layer, rough depletion estimate {electron_ratio:.4f}")
print(f"electron/vacancy bulk conductivity for equal layer currents, rough "
      f"{electron_ratio / ratio:.3e}")
print(f"mean acceptor spacing {N_A**(-1 / 3) * 1e9:.3f} nm")
print(f"rms vacancy energy from random acceptors alone {rms:.3f} kT; "
      f"parallel-column conductance gain {gain:.3f}")
print(f"hop length {hop * 1e9:.4f} nm; discrete/continuum {discrete:.4f}")
print(f"nonlinear permittivity: width {width_nl * 1e9:.3f} nm, "
      f"layer resistance factor {resistance_nl:.4f}")
print(f"linear-response voltage scale kT/(ze) {kT / (z * e) * 1e3:.2f} mV")
print(f"ratio factor for +10 mV core potential "
      f"{layer_average(u * (phi0 + 0.01) / phi0) / ratio:.4f}")
print(f"at 300 K, same core potential: u {u300:.3f}, "
      f"ratio {layer_average(u300):.4e}")
print("verified")
```

Output:

```
GENERAL RESULTS
u=   2: integral 2.36445e+00, exp(u)/2u 1.84726e+00, integral/leading 1.2800, mobile-charge/leading 1.7343
u=   5: integral 1.71722e+01, exp(u)/2u 1.48413e+01, integral/leading 1.1571, mobile-charge/leading 1.3522
u=  10: integral 1.16823e+03, exp(u)/2u 1.10132e+03, integral/leading 1.0608, mobile-charge/leading 1.1275
u=  20: integral 1.24586e+07, exp(u)/2u 1.21291e+07, integral/leading 1.0272, mobile-charge/leading 1.0555
u=  40: integral 2.98057e+15, exp(u)/2u 2.94232e+15, integral/leading 1.0130, mobile-charge/leading 1.0263
leading form equals integral at u = 0.8540
largest integral/leading above that: 1.2847 at u = 2.256
EXAMPLE INPUTS (rough, SrTiO3-like)
vacancy charge number 2, temperature 500 K
core potential 0.40 V, relative permittivity 150
acceptor density 2.00e+19 cm^-3
lattice constant 0.39 nm
nonlinear dielectric coefficient 8.0e+09 V m^5/C^3
EXAMPLE RESULTS
kT 0.04309 eV, vacancy barrier 0.800 eV, u 18.5672
depletion width, one side 18.209 nm
screening length L 2.988 nm
field at core 0.4393 MV/cm
core charge 11.670 uC/cm2
bulk vacancy density 1.000e+19 cm^-3
vacancy density at core edge 8.637e+10 cm^-3
resistivity ratio, exp(u)/2u 3.1179e+06
resistivity ratio, depletion integral 3.2098e+06
resistance ratio, mobile charge kept 3.3059e+06
equivalent bulk thickness, both sides 11.690 cm
resistive zone width/(2u) 0.4904 nm
resistance share within 1 zone 0.6161, within 3 zones 0.9385
activation energy of ratio 0.7556 eV; barrier minus kT 0.7569 eV
NEGLECTED EFFECTS
hole resistivity ratio of layer 6.1827e+02
hole/vacancy bulk conductivity for equal layer currents 1.926e-04
total ratio if hole/vacancy bulk conductivity is 0.01: 6.1265e+04
electron resistivity ratio of layer, rough depletion estimate 0.2909
electron/vacancy bulk conductivity for equal layer currents, rough 9.061e-08
mean acceptor spacing 3.684 nm
rms vacancy energy from random acceptors alone 0.943 kT; parallel-column conductance gain 1.560
hop length 0.1958 nm; discrete/continuum 0.9941
nonlinear permittivity: width 18.050 nm, layer resistance factor 0.9756
linear-response voltage scale kT/(ze) 21.54 mV
ratio factor for +10 mV core potential 1.5507
at 300 K, same core potential: u 30.945, ratio 4.5197e+11
verified
```
